# Static polarisation and screening in a two-dimensional electron layer: a numerical check

```python
# RESULT UNDER TEST: static polarisation of a 2D electron gas at T = 0,
#   Pi(q)/D0 = 1                        for q <= 2 kF
#   Pi(q)/D0 = 1 - sqrt(1-(2 kF/q)^2)   for q >  2 kF
# D0 = g m/(2 pi hbar^2): density of states; g: spin times valley degeneracy;
# kF, EF: Fermi wave vector and energy; u = q/(2 kF).
# Screening by a thin sheet: eps(q) = 1 + (q_TF/q) Pi(q)/D0,
# q_TF = e^2 D0/(2 eps0 kappa_mean).
# Reduced units in the tests: kF = 1, EF = 1, energy = k^2, D0/g = 1/(4 pi).
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

pi = np.pi


def pol_formula(u):
    return 1.0 if u <= 1 else 1 - np.sqrt(1 - 1 / u**2)


# ---------- T = 0 polarisation from its definition (no principal value) ------
def chord(x):
    return 2 * np.sqrt(max(0.0, 1 - x * x))


def pol_definition(u):
    def integrand(p):
        return (chord(p - u) - chord(p + u)) / p
    edges = [0.0, abs(1 - u), 1 + u]
    total = sum(quad(integrand, a, b, limit=400)[0]
                for a, b in zip(edges[:-1], edges[1:]) if b > a)
    return total / (2 * pi * u)


for u in (0.1, 0.35, 0.6, 0.9, 1.0, 1.001, 1.2, 2.0, 4.0):
    assert abs(pol_definition(u) - pol_formula(u)) < 1e-5, u
delta = 1e-3
drop_above = 1 - pol_definition(1 + delta)
assert abs(drop_above / np.sqrt(2 * delta) - 1) < 5e-3


# ---------- angular integral J(u) = P int_0^pi dtheta/(u + cos theta) --------
for u in (0.2, 0.5, 0.8):
    th0 = np.arccos(-u)

    def smooth_part(th):
        return -1 / (np.sin((th + th0) / 2) * np.sinc((th - th0) / (2 * pi)))
    J = quad(smooth_part, 0, pi, weight='cauchy', wvar=th0)[0]
    assert abs(J) < 1e-6
for u in (1.3, 2.5):
    J = quad(lambda th: 1 / (u + np.cos(th)), 0, pi)[0]
    assert abs(J - pi / np.sqrt(u * u - 1)) < 1e-7


# ---------- is flatness special to two dimensions? ---------------------------
def pv_response(dim, u):
    return quad(lambda x: max(0.0, 1 - x * x)**((dim - 1) / 2), -1, 1,
                weight='cauchy', wvar=-u, limit=400)[0] / u


dim_ratio = {d: pv_response(d, 0.5) / pv_response(d, 0.01) for d in (1, 2, 3)}
assert abs(pv_response(2, 0.5) - pi) < 1e-4
assert abs(dim_ratio[2] - 1) < 1e-4
assert dim_ratio[1] > 1.05 and dim_ratio[3] < 0.95


# ---------- response by diagonalisation in a potential U cos(q x) ------------
def density_wave(U, q, nk=1500):
    """cosine amplitude of the density per spin-valley species, fixed EF = 1"""
    k = ((np.arange(nk) + 0.5) / nk - 0.5) * q
    M = int(np.ceil(1 / q)) + 3
    G = np.arange(-M, M + 1) * q
    i = np.arange(len(G))
    H = np.zeros((nk, len(G), len(G)))
    H[:, i, i] = (k[:, None] + G)**2
    H[:, i[:-1], i[1:]] = U / 2
    H[:, i[1:], i[:-1]] = U / 2
    E, C = np.linalg.eigh(H)
    filling = 2 * np.sqrt(np.maximum(0, 1 - E))
    overlap = 2 * np.sum(C[:, :-1, :] * C[:, 1:, :], axis=1)
    return np.sum(filling * overlap) * (q / nk) / (4 * pi**2)


diag_pol = {}
for q in (0.7, 1.1, 1.7, 3.0):
    diag_pol[q] = -density_wave(0.01, q) / 0.01 * 4 * pi
    assert abs(diag_pol[q] - pol_formula(q / 2)) < 3e-3, (q, diag_pol[q])


# ---------- finite temperature: average over Fermi energy --------------------
def chem_pot(t):
    return t * np.log(np.expm1(1 / t))   # t = kT/EF at fixed density


def smeared_pol(u, weight, weight_above_zero):
    a = u * u
    loss = quad(lambda s: 2 * a * s * s * weight(a * (1 - s * s)),
                0, 1, limit=300)[0]
    return weight_above_zero - loss


def thermal_pol(u, t):
    mu = chem_pot(t)
    return smeared_pol(u, lambda x: 1 / (4 * t * np.cosh((x - mu) / (2 * t))**2),
                       1 / (1 + np.exp(-mu / t)))


def thermal_grid(u, t, h=0.02):
    """polarisation and density (both relative to T = 0) by a 2D sum"""
    mu, q = chem_pot(t), 2 * u
    n_half = int((np.sqrt(1 + 35 * t) + u) / h)
    p = (np.arange(-n_half, n_half) + 0.5) * h
    px, py = p[:, None], p[None, :]

    def occ(kx):
        return 1 / (1 + np.exp((kx**2 + py**2 - mu) / t))
    pol = np.sum((occ(px - u) - occ(px + u)) / (2 * px * q)) * h * h / pi
    return pol, np.sum(occ(px)) * h * h / pi


for u, t in ((0.5, 0.1), (1.0, 0.1), (1.4, 0.1), (0.65, 1.0)):
    pol, dens = thermal_grid(u, t)
    assert abs(pol - thermal_pol(u, t)) < 1e-5, (u, t)
    assert abs(dens - 1) < 1e-5


# ---------- example: rough values for a Si(001) inversion layer --------------
g = 4
m_plane, m_normal = 0.19, 0.916          # in free-electron masses
k_si, k_ox = 11.7, 3.9                   # relative permittivities
n_inv, n_dep = 0.02, 0.004               # nm^-2 (1 nm^-2 = 1e14 cm^-2)
mobility = 0.5                           # m^2/(V s), low temperature
d_ox = 10.0                              # nm
k_mean = (k_si + k_ox) / 2
h2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2
coul = sc.e / sc.epsilon_0 * 1e9                  # V nm
kF = np.sqrt(4 * pi * n_inv / g)                  # nm^-1
EF = h2 * kF**2 / m_plane                         # eV
D0 = g * m_plane / (4 * pi * h2)                  # eV^-1 nm^-2
q_TF = coul * D0 / (2 * k_mean)                   # nm^-1
bohr = sc.physical_constants['Bohr radius'][0] * 1e9 * k_mean / m_plane
assert abs(q_TF * bohr / g - 1) < 1e-6
assert abs(n_inv / D0 / EF - 1) < 1e-10
r_s = 1 / (bohr * np.sqrt(pi * n_inv))
q2 = 2 * kF


def eps(u):
    return 1 + q_TF / (u * q2) * pol_formula(u)


# dielectric function against a self-consistent solution in a cosine potential
sc_eps = {}
for q in (1.1, 3.0):
    v = q_TF / kF / q * 4 * pi
    U_ext = 0.03
    U_tot = brentq(lambda U: U - U_ext - v * density_wave(U, q, 800),
                   1e-5, U_ext, xtol=1e-9)
    sc_eps[q] = U_ext / U_tot
    assert abs(sc_eps[q] / eps(q / 2) - 1) < 5e-3, (q, sc_eps[q])


# ---------- electrostatics of the Si / oxide / gate stack --------------------
def poisson(q, gate, source, observe, h=0.02, depth=40.0):
    """potential of a unit charge wave, eps0 = 1, metal at z = -gate"""
    ng, nl = round(gate / h), round(depth / h)
    z = np.arange(-ng + 1, nl) * h
    lo = np.where(z - h / 2 < 0, k_ox, k_si)
    hi = np.where(z + h / 2 < 0, k_ox, k_si)
    band = np.zeros((3, len(z)))
    band[1] = (lo + hi) / h + q * q * h * (lo + hi) / 2
    band[0, 1:] = -hi[:-1] / h
    band[2, :-1] = -hi[:-1] / h
    rhs = np.zeros(len(z))
    rhs[round(source / h) + ng - 1] = 1
    return solve_banded((1, 1), band, rhs)[round(observe / h) + ng - 1]


image = (k_si - k_ox) / (k_si + k_ox)


def kernel(q, z1, z2):
    return (np.exp(-q * abs(z1 - z2)) + image * np.exp(-q * (z1 + z2))) \
        / (2 * k_si * q)


def k_gate(q, d):
    return (k_si + k_ox / np.tanh(q * d)) / 2


assert abs(poisson(0.5, 40, 0, 0) * 2 * k_mean * 0.5 - 1) < 1e-3
assert abs(poisson(0.5, 40, 2, 3) / kernel(0.5, 2, 3) - 1) < 1e-3
assert abs(poisson(0.5, 2, 0, 0) * 2 * k_gate(0.5, 2) * 0.5 - 1) < 1e-3

# ---------- Hartree subbands and layer thickness -----------------------------
dz = 0.1
z = np.arange(1, 601) * dz


def subbands(V, mass, count):
    kin = h2 / mass / dz**2
    return eigh_tridiagonal(2 * kin + V, -kin * np.ones(len(z) - 1),
                            select='i', select_range=(0, count - 1))


F_dep = coul / k_si * n_dep
E_tri = subbands(F_dep * z, m_normal, 2)[0]
E_airy = -ai_zeros(2)[0] * (h2 / m_normal * F_dep**2)**(1 / 3)
assert np.allclose(E_tri, E_airy, rtol=2e-3)

rho = z**2 * np.exp(-z)
rho /= rho.sum() * dz
for _ in range(150):
    beyond = 1 - np.cumsum(rho) * dz + rho * dz / 2
    slope = coul / k_si * (n_dep + n_inv * beyond)
    slope0 = coul / k_si * (n_dep + n_inv)
    V = (np.cumsum(slope) + slope0 / 2 - slope / 2) * dz
    E_low, psi = subbands(V, m_normal, 2)
    rho_new = psi[:, 0]**2 / dz
    change = np.max(abs(rho_new - rho))
    rho = 0.6 * rho + 0.4 * rho_new
assert change < 1e-7
# the wall must carry the mean force on the electrons
mean_force = coul / k_si * (n_dep + n_inv / 2)
assert abs(h2 / m_normal * rho[0] / dz**2 / mean_force - 1) < 0.01
gap_same = E_low[1] - E_low[0]
gap_other = subbands(V, m_plane, 1)[0][0] - E_low[0]
assert min(gap_same, gap_other) > EF     # one occupied subband at T = 0
z_mean = np.sum(rho * z) * dz


def form_factor(q):
    K = kernel(q, z[:, None], z[None, :]) * 2 * k_mean * q
    return rho @ K @ rho * dz * dz


assert abs(form_factor(1e-4) - 1) < 2e-3

# ---------- sizes of the other neglected effects -----------------------------
kT = {T: sc.k * T / sc.e for T in (4.2, 300.0)}
t_cold, t_room = kT[4.2] / EF, kT[300.0] / EF
loss_const = float(mp.gamma(1.5) * mp.altzeta(0.5))
pol_cold = thermal_pol(1.0, t_cold)
assert abs((1 - pol_cold) / (loss_const * np.sqrt(t_cold)) - 1) < 2e-3
tau = m_plane * sc.m_e * mobility / sc.e
width = sc.hbar / (2 * tau) / sc.e / EF
pol_dirty = smeared_pol(1.0, lambda x: width / pi / ((x - 1)**2 + width**2),
                        0.5 + np.arctan(1 / width) / pi)
hubbard = q2 / (g * np.sqrt(q2**2 + kF**2))
F2, F1 = form_factor(q2), form_factor(kF)
ratio = q_TF / q2

# ---------- output -----------------------------------------------------------
print("INPUT (rough values, Si(001) inversion layer)")
print(f"electron density            {n_inv*1e14:.2e} cm^-2")
print(f"depletion charge density    {n_dep*1e14:.2e} cm^-2")
print(f"degeneracy g                {g}")
print(f"mass in plane, normal       {m_plane}, {m_normal} m_e")
print(f"permittivity Si, SiO2, mean {k_si}, {k_ox}, {k_mean:.2f}")
print(f"mobility, oxide thickness   {mobility*1e4:.0f} cm2/Vs, {d_ox:.0f} nm")
print("IDEAL SHEET AT T = 0")
print(f"kF, 2kF                     {kF:.4f}, {q2:.4f} nm^-1")
print(f"EF                          {EF*1e3:.2f} meV")
print(f"D0                          {D0*1e14:.3e} eV^-1 cm^-2")
print(f"effective Bohr radius       {bohr:.3f} nm")
print(f"q_TF, screening length 1/q_TF {q_TF:.3f} nm^-1, {1/q_TF:.3f} nm")
print(f"q_TF/2kF                    {ratio:.3f}")
print("q/2kF   Pi/D0   q_s (nm^-1)   eps    1/eps^2")
for u in (0.25, 0.5, 0.75, 1.0, 1.25, 1.5, 2.0):
    s = pol_definition(u)
    e_u = 1 + ratio / u * s
    print(f"{u:5.2f}  {s:7.4f}  {q_TF*s:8.3f}  {e_u:9.3f}  {1/e_u**2:8.4f}")
print("CHECKS BY DIAGONALISATION")
for q, val in diag_pol.items():
    print(f"q/kF={q}: Pi/D0 {val:.4f}, formula {pol_formula(q/2):.4f}")
for q, val in sc_eps.items():
    print(f"q/kF={q}: self-consistent eps {val:.3f}, formula {eps(q/2):.3f}")
print("Pi(q=kF)/Pi(q->0) in 1, 2, 3 dimensions: "
      + ", ".join(f"{dim_ratio[d]:.3f}" for d in (1, 2, 3)))
print(f"1-Pi/D0 at q/2kF=1.001      {drop_above:.4f}")
print("NEGLECTED EFFECTS")
print(f"kT at 4.2 K, 300 K          {kT[4.2]*1e3:.3f}, {kT[300.0]*1e3:.2f} meV")
print(f"kT/EF at 4.2 K, 300 K       {t_cold:.4f}, {t_room:.3f}")
print(f"thermal loss constant       {loss_const:.4f}")
print(f"Pi/D0 at 4.2 K: q=kF, 2kF   {thermal_pol(0.5, t_cold):.4f}, "
      f"{pol_cold:.4f}")
print(f"Pi/D0 at 300 K, one subband: q->0, 2kF "
      f"{thermal_pol(1e-3, t_room):.3f}, {thermal_pol(1.0, t_room):.3f}")
print(f"Hartree gap, same valleys   {gap_same*1e3:.1f} meV")
print(f"Hartree gap, other valleys  {gap_other*1e3:.1f} meV")
print(f"mean distance from oxide    {z_mean:.2f} nm")
print(f"form factor F at kF, 2kF    {F1:.3f}, {F2:.3f}")
print(f"eps(2kF) with thickness     {1+ratio*F2:.3f}")
print(f"hbar/(2 tau), over EF       {width*EF*1e3:.3f} meV, {width:.4f}")
print(f"Pi(2kF)/D0 with broadening  {pol_dirty:.3f}")
print(f"r_s, Hubbard G(2kF)         {r_s:.2f}, {hubbard:.3f}")
print(f"eps(2kF) with Hubbard G     {1+ratio*(1-hubbard):.3f}")
print(f"gate lowers v(q) at kF/2, 2kF by "
      f"{100*(1-k_mean/k_gate(kF/2, d_ox)):.2f}, "
      f"{100*(1-k_mean/k_gate(q2, d_ox)):.4f} %")
print(f"eps(2kF), thickness + 4.2 K + Hubbard G "
      f"{1+ratio*F2*pol_cold*(1-hubbard):.3f}")
print("all assertions hold")
```

It prints:

```
INPUT (rough values, Si(001) inversion layer)
electron density            2.00e+12 cm^-2
depletion charge density    4.00e+11 cm^-2
degeneracy g                4
mass in plane, normal       0.19, 0.916 m_e
permittivity Si, SiO2, mean 11.7, 3.9, 7.80
mobility, oxide thickness   5000 cm2/Vs, 10 nm
IDEAL SHEET AT T = 0
kF, 2kF                     0.2507, 0.5013 nm^-1
EF                          12.60 meV
D0                          1.587e+14 eV^-1 cm^-2
effective Bohr radius       2.172 nm
q_TF, screening length 1/q_TF 1.841 nm^-1, 0.543 nm
q_TF/2kF                    3.673
q/2kF   Pi/D0   q_s (nm^-1)   eps    1/eps^2
 0.25   1.0000     1.841     15.691    0.0041
 0.50   1.0000     1.841      8.346    0.0144
 0.75   1.0000     1.841      5.897    0.0288
 1.00   1.0000     1.841      4.673    0.0458
 1.25   0.4000     0.737      2.175    0.2113
 1.50   0.2546     0.469      1.624    0.3794
 2.00   0.1340     0.247      1.246    0.6441
CHECKS BY DIAGONALISATION
q/kF=0.7: Pi/D0 1.0000, formula 1.0000
q/kF=1.1: Pi/D0 1.0000, formula 1.0000
q/kF=1.7: Pi/D0 1.0000, formula 1.0000
q/kF=3.0: Pi/D0 0.2546, formula 0.2546
q/kF=1.1: self-consistent eps 7.678, formula 7.678
q/kF=3.0: self-consistent eps 1.624, formula 1.624
Pi(q=kF)/Pi(q->0) in 1, 2, 3 dimensions: 1.099, 1.000, 0.912
1-Pi/D0 at q/2kF=1.001      0.0447
NEGLECTED EFFECTS
kT at 4.2 K, 300 K          0.362, 25.85 meV
kT/EF at 4.2 K, 300 K       0.0287, 2.052
thermal loss constant       0.5361
Pi/D0 at 4.2 K: q=kF, 2kF   1.0000, 0.9091
Pi/D0 at 300 K, one subband: q->0, 2kF 0.386, 0.313
Hartree gap, same valleys   28.7 meV
Hartree gap, other valleys  28.7 meV
mean distance from oxide    2.09 nm
form factor F at kF, 2kF    0.638, 0.463
eps(2kF) with thickness     2.701
hbar/(2 tau), over EF       0.609 meV, 0.0484
Pi(2kF)/D0 with broadening  0.860
r_s, Hubbard G(2kF)         1.84, 0.224
eps(2kF) with Hubbard G     3.852
gate lowers v(q) at kF/2, 2kF by 4.25, 0.0022 %
eps(2kF), thickness + 4.2 K + Hubbard G 2.201
all assertions hold
```
